\section{Premises and conventions}

I set $\hbar$ and the particle mass equal to one. The particle moves on a sphere of radius $R$, at the position $R\,(s_1,s_2,s_3)$ with $s_1^2+s_2^2+s_3^2=1$, and is confined to the octant $s_i>0$. For three parameters $a_i>0$ I put $b_i=a_i^2-\tfrac{1}{4}$ and take the Hamiltonian
\begin{equation}\label{H}
H=\frac{1}{2R^2}\Big(-\sum_{i<j}J_{ij}^2+\sum_{i}\frac{b_i}{s_i^2}\Big),\qquad
J_{ij}=s_i\frac{\partial}{\partial s_j}-s_j\frac{\partial}{\partial s_i}.
\end{equation}
Here $R^{-2}\sum J_{ij}^2$ is the Laplace--Beltrami operator. I fix the behaviour at the three walls by letting $H$ act on the real functions
\begin{equation}
\Psi=\Psi_0\,f(u_1,u_2,u_3),\qquad \Psi_0=\prod_i s_i^{a_i+1/2},\qquad u_i=s_i^2,
\end{equation}
with $f$ a polynomial. The octant maps to the triangle $u_i>0$, $u_1+u_2+u_3=1$, and its area element is proportional to $du_1du_2/(s_1s_2s_3)$. Up to a constant factor, which drops out of overlaps of normalised states, the scalar product is therefore
\begin{equation}\label{sp}
\langle f,g\rangle=\int f\,g\,\rho\;du_1du_2,\qquad \rho=u_1^{a_1}u_2^{a_2}u_3^{a_3}.
\end{equation}
By the contraction I mean the limit $R\to\infty$ with
\begin{equation}\label{con}
s_1=\frac{x}{R},\qquad s_2=\frac{y}{R},\qquad a_3=wR^2,
\end{equation}
at fixed $x$, $y$, $w>0$, $a_1$, $a_2$ and fixed level number $N$. I abbreviate
\begin{equation}
\alpha=1+a_1+a_2,\qquad \beta=1+a_2+a_3,\qquad \sigma=2+a_1+a_2+a_3.
\end{equation}
The rising factorial is $(z)_k=z(z+1)\cdots(z+k-1)$, with $(z)_0=1$. A hypergeometric sum ${}_pF_q$ at argument one has as its $k$th term the product of the rising factorials of the upper parameters, divided by $k!$ and by those of the lower parameters. I end each such sum at its last term with a nonzero numerator.

\section{Three angular operators}

For each pair of indices I define
\begin{equation}
K_{ij}=-J_{ij}^2+(s_i^2+s_j^2)\Big(\frac{b_i}{s_i^2}+\frac{b_j}{s_j^2}\Big).
\end{equation}
In the sum of the three operators, $b_i$ has the coefficient $(1+s_i^2)/s_i^2$. Comparison with \eqref{H} gives
\begin{equation}\label{sumK}
2R^2H=K_{12}+K_{13}+K_{23}-b_1-b_2-b_3.
\end{equation}

To move $\Psi_0$ through $K_{ij}$ I write $s_i=\xi\cos\chi$ and $s_j=\xi\sin\chi$. Then $K_{ij}=-\partial_\chi^2+b_i/\cos^2\chi+b_j/\sin^2\chi$. The $\chi$-dependent factor of $\Psi_0$ is $v=(\cos\chi)^{a_i+1/2}(\sin\chi)^{a_j+1/2}$, and two differentiations show that $K_{ij}v=(a_i+a_j+1)^2v$. With $\partial_i=\partial/\partial u_i$ and $\partial_{ij}=\partial_i-\partial_j$, the chain rule gives $\partial_\chi=-2s_is_j\partial_{ij}$, and hence
\begin{equation}
\begin{aligned}
\partial_\chi^2&=4u_iu_j\partial_{ij}^2+2(u_j-u_i)\partial_{ij},\\
2\frac{v'}{v}\partial_\chi&=4\big[(a_i+\tfrac{1}{2})u_j-(a_j+\tfrac{1}{2})u_i\big]\partial_{ij}.
\end{aligned}
\end{equation}
Both terms enter $v^{-1}K_{ij}v$ with a minus sign, so
\begin{equation}\label{M}
\begin{aligned}
\Psi_0^{-1}K_{ij}\Psi_0&=(a_i+a_j+1)^2+4M_{ij},\\
M_{ij}&=-u_iu_j\partial_{ij}^2-\big[(a_i+1)u_j-(a_j+1)u_i\big]\partial_{ij}.
\end{aligned}
\end{equation}

The last operator can be written $M_{ij}f=-\rho^{-1}\partial_{ij}(\rho\,u_iu_j\,\partial_{ij}f)$. The factor $\rho\,u_iu_j$ vanishes at both ends of each segment of the triangle along which $\partial_{ij}$ acts. Integration by parts thus leaves no boundary term, and $M_{ij}$ is symmetric for the scalar product \eqref{sp}. Since $\partial_{ij}$ is tangent to the triangle, the result of applying $M_{ij}$ does not depend on how $f$ is continued off it. I am free to treat the three $u_i$ as independent and to work with homogeneous polynomials.

For that purpose I introduce
\begin{equation}
D_i=u_i\partial_i^2+(a_i+1)\partial_i,\qquad \theta_{ij}=u_i\partial_i+u_j\partial_j,
\end{equation}
so that $D_iu_i^k=k(k+a_i)u_i^{k-1}$. Comparing the coefficients of the first and second derivatives with those in \eqref{M}, I find
\begin{equation}\label{euler}
M_{ij}=\theta_{ij}(\theta_{ij}+a_i+a_j+1)-(u_i+u_j)(D_i+D_j).
\end{equation}
The same comparison for the sum $M=M_{12}+M_{13}+M_{23}$, with $\theta=\sum_iu_i\partial_i$ and $D=\sum_iD_i$, gives the first of the relations
\begin{equation}\label{HM}
M=\theta(\theta+\sigma)-(u_1+u_2+u_3)D,\qquad
2R^2\,\Psi_0^{-1}H\Psi_0=4M+\sigma^2-\tfrac{1}{4}.
\end{equation}
The second follows from \eqref{sumK} and \eqref{M}, because $\sum_{i<j}(a_i+a_j+1)^2-\sum_ib_i=\sigma^2-\tfrac{1}{4}$.

\section{The spectrum on the sphere}

Let $\mathcal V_N$ be the space of homogeneous polynomials of degree $N$ that satisfy $Df=0$. On it $\theta=N$, so by \eqref{HM} the operator $M$ has the value $\Lambda=N(N+\sigma)$ and $H$ has the value
\begin{equation}\label{ES}
E_N^{\rm sph}=\frac{(2N+\sigma)^2-\tfrac{1}{4}}{2R^2}.
\end{equation}
To count the states I expand $f=\sum_ku_2^k\,f^{(k)}(u_1,u_3)$. The condition $Df=0$ becomes
\begin{equation}\label{edge}
(k+1)(k+1+a_2)\,f^{(k+1)}=-(D_1+D_3)f^{(k)}.
\end{equation}
The factor on the left is positive, so each homogeneous $f^{(0)}$ of degree $N$ determines one element of $\mathcal V_N$. Restriction to the edge $u_2=0$ is therefore one-to-one and onto, and $\dim\mathcal V_N=N+1$.

A homogeneous polynomial is determined by its values on the triangle. Spaces with different $N$ are orthogonal, because they belong to different eigenvalues of a symmetric operator. The spaces $\mathcal V_0,\dots,\mathcal V_N$ together have dimension $(N+1)(N+2)/2$, which is that of all polynomials of degree at most $N$ in two variables. By the Weierstrass theorem the eigenfunctions are complete. A symmetric operator with a complete set of eigenfunctions in its domain is essentially self-adjoint, so \eqref{ES} is the whole spectrum.

Next I show that each $M_{ij}$ maps $\mathcal V_N$ into itself. It preserves the degree and commutes with the $D_k$ of the third index. For $D_{ij}=D_i+D_j$, direct differentiation gives
\begin{equation}
D_{ij}\theta_{ij}=(\theta_{ij}+1)D_{ij},\qquad
[D_{ij},u_i+u_j]=2(\theta_{ij}+1)+a_i+a_j.
\end{equation}
The commutator of $D_{ij}$ with each of the two products in \eqref{euler} is then $(2\theta_{ij}+a_i+a_j+2)D_{ij}$, and the two cancel. Thus $[D,M_{ij}]=0$, and each $K_{ij}$ commutes with $H$. In view of \eqref{sumK} I keep two of them, in the form
\begin{equation}
A=M_{12},\qquad B=M_{23}.
\end{equation}

\section{Contraction of the Hamiltonian and its levels}

In the coordinates $(x_1,x_2)=(x,y)$ of \eqref{con}, with $r^2=x^2+y^2$, the inverse metric is $\delta_{ij}-x_ix_j/R^2$ and the area element is $dx\,dy/s_3$, where $s_3^2=1-r^2/R^2$. The Laplace--Beltrami operator becomes $\partial_x^2+\partial_y^2-R^{-2}[(r\partial_r)^2+r\partial_r]$. The third potential term has the value $b_3/(2R^2)$ at the pole $r=0$, and this constant diverges in the contraction. I subtract it and use $1/s_3^2-1=r^2/(R^2-r^2)$:
\begin{equation}\label{Hxy}
\begin{aligned}
H-\frac{b_3}{2R^2}={}&-\frac{1}{2}(\partial_x^2+\partial_y^2)+\frac{(r\partial_r)^2+r\partial_r}{2R^2}+\frac{b_1}{2x^2}+\frac{b_2}{2y^2}\\
&+\Big(w^2-\frac{1}{4R^4}\Big)\frac{r^2}{2(1-r^2/R^2)}.
\end{aligned}
\end{equation}
At each point of the quadrant $x,y>0$ the coefficients tend to those of the planar singular oscillator,
\begin{equation}
H_\infty=-\frac{1}{2}(\partial_x^2+\partial_y^2)+\frac{w^2r^2}{2}+\frac{b_1}{2x^2}+\frac{b_2}{2y^2}.
\end{equation}

For the levels I put $n=2N+a_1+a_2+2$, so that $2N+\sigma=n+a_3$. Subtracting the same constant from \eqref{ES} leaves $[(n+a_3)^2-a_3^2]/(2R^2)$. With $a_3=wR^2$ this is, at every radius,
\begin{equation}\label{E}
E=wn+\frac{n^2}{2R^2}.
\end{equation}

To compare with the plane I put $X=wx^2=a_3u_1$ and $Y=wy^2=a_3u_2$. The factor $s_3^{a_3+1/2}=(1-r^2/R^2)^{wR^2/2+1/4}$ tends to $e^{-(X+Y)/2}$. I accordingly let $H_\infty$ act on $x^{a_1+1/2}y^{a_2+1/2}e^{-(X+Y)/2}$ times a polynomial in $X$ and $Y$, for which the weight in the scalar product is $X^{a_1}Y^{a_2}e^{-X-Y}$. On the polynomial it acts as
\begin{equation}\label{plane}
w(a_1+a_2+2)+2w(\mathcal N_X+\mathcal N_Y),\qquad
\mathcal N_X=X\partial_X-D_X,\qquad \mathcal N_Y=Y\partial_Y-D_Y,
\end{equation}
where $D_X$ and $D_Y$ are $D_1$ and $D_2$ written in $X$ and $Y$. By Laguerre's equation, $\mathcal N_X$ has the eigenvalue $l$ on the Laguerre polynomial $L_l^{(a_1)}(X)$, and likewise for $\mathcal N_Y$. These polynomials are complete for their weights. The planar level $N$ is therefore spanned by
\begin{equation}\label{cart}
L_l^{(a_1)}(X)\,L_{N-l}^{(a_2)}(Y),\qquad l=0,\dots,N.
\end{equation}
It has the energy $wn$ and the multiplicity $N+1$, so \eqref{E} tends to the planar spectrum with the same multiplicities.

The operator $A$ is unchanged by a common scaling of $u_1$ and $u_2$, so it keeps its form in $X$ and $Y$. In $B$ I eliminate $u_3=1-(X+Y)/a_3$, which turns $\partial_{23}$ into $a_3\partial_Y$. Then
\begin{equation}
\frac{B}{a_3}=-Yu_3\,\partial_Y^2-\Big[(a_2+1)u_3-\frac{a_3+1}{a_3}Y\Big]\partial_Y\;\longrightarrow\;\mathcal N_Y.
\end{equation}

\section{Two bidiagonal matrices}

By \eqref{edge} there is a basis $e_0,\dots,e_N$ of $\mathcal V_N$ in which $e_j$ restricts to $u_1^ju_3^{N-j}$ on the edge $u_2=0$. On $\mathcal V_N$ I may replace $D_1+D_2$ by $-D_3$, and $D_2+D_3$ by $-D_1$, in \eqref{euler}. After these replacements every derivative with respect to $u_2$ carries a factor $u_2$, so I can set $u_2=0$ before applying the operators. This gives
\begin{equation}\label{bi}
Ae_j=\lambda_je_j+p_je_{j+1},\qquad Be_j=\nu_je_j+q_je_{j-1},
\end{equation}
with
\begin{equation}
\begin{aligned}
\lambda_j&=j(j+\alpha), & p_j&=(N-j)(N-j+a_3),\\
\nu_j&=(N-j)(N-j+\beta),\qquad & q_j&=j(j+a_1).
\end{aligned}
\end{equation}
Since $p_N=q_0=0$, neither operator leads out of the basis. The matrices are triangular, so the eigenvalues of $A$ are the $\lambda_m$ and those of $B$ are the $\nu_l$, with $m,l=0,\dots,N$. They are simple, because $\alpha$ and $\beta$ are positive.

I call the eigenvectors $f_m$ and $g_l$. At fixed $u_3$, the equation $Af_m=\lambda_mf_m$ is Jacobi's equation in $u_1/(u_1+u_2)$, whose polynomial solution is unique up to a factor. Hence $f_m$ is a function of the azimuth about the third axis times a function of $s_3$. In the same way $g_l$ separates in spherical coordinates about the first axis.

For the contraction I use the rescaled basis $\hat e_j=a_3^{\,j}e_j$, whose edge values $X^j(1-X/a_3)^{N-j}$ tend to $X^j$. In this basis the off-diagonal entries of $A$ are $p_j/a_3$ and those of $B/a_3$ are $q_j$. The two matrices have the limits
\begin{equation}\label{bilim}
A_\infty\hat e_j=\lambda_j\hat e_j+(N-j)\hat e_{j+1},\qquad
B_\infty\hat e_j=(N-j)\hat e_j+q_j\hat e_{j-1}.
\end{equation}

I now show that these are the matrices of the planar operators. On $Y=0$ the functions \eqref{cart} become nonzero multiples of $L_l^{(a_1)}(X)$, so the planar level has a basis with edge values $X^j$. On that level \eqref{plane} gives $D_X+D_Y=X\partial_X+Y\partial_Y-N$ and $\mathcal N_Y=N-X\partial_X+D_X$. The operator $A$ preserves the level, since it commutes with $D_X+D_Y$ and with the degree. Inserting the first relation in \eqref{euler}, I get $AX^j=\lambda_jX^j+(N-j)X^{j+1}$ on the edge. The second gives $\mathcal N_YX^j=(N-j)X^j+q_jX^{j-1}$. Both agree with \eqref{bilim}. The eigenvectors of $A_\infty$ are thus the planar states separated in polar coordinates, and those of $B_\infty$ are the Cartesian states \eqref{cart}.

\section{From the Racah algebra to the Hahn algebra}

With $\{A,B\}=AB+BA$, I look for constants $\tau$ and $\eta$ such that on $\mathcal V_N$
\begin{equation}\label{R1}
[A,[A,B]]=2(\{A,B\}+A^2)+(\alpha^2-1)B+\tau A+\eta.
\end{equation}
Applied to $e_j$, each side has components along $e_{j+2}$, $e_{j-1}$, $e_{j+1}$ and $e_j$. I divide the first three by $p_jp_{j+1}$, $q_j$ and $p_j$ respectively, and put $t_j=p_{j-1}q_j$. Equality of the four components then follows from
\begin{equation}\label{four}
\begin{aligned}
&\nu_{j+2}+\nu_j=2(\nu_{j+1}+1),\\
&(\lambda_j-\lambda_{j-1})^2=2(\lambda_j+\lambda_{j-1})+\alpha^2-1,\\
&t_{j+2}-2t_{j+1}+t_j-(\lambda_{j+1}-\lambda_j)(\nu_{j+1}-\nu_j)\\
&\qquad=2(\lambda_j+\lambda_{j+1}+\nu_j+\nu_{j+1})+\tau,\\
&t_{j+1}(\lambda_{j+1}-\lambda_j-2)-t_j(\lambda_j-\lambda_{j-1}+2)\\
&\qquad=4\lambda_j\nu_j+2\lambda_j^2+(\alpha^2-1)\nu_j+\tau\lambda_j+\eta.
\end{aligned}
\end{equation}
The first holds because $\nu_j$ is a monic quadratic in $j$, and the second because $\lambda_j-\lambda_{j-1}=2j-1+\alpha$. At $j=0$ the third and fourth fix the constants:
\begin{equation}
\tau=a_2\sigma-a_1a_3-2\Lambda,\qquad \eta=-(a_1+a_2)(a_2+1)\Lambda.
\end{equation}
When I insert these values and expand, the coefficients of the positive powers of $j$ agree as well, so \eqref{four} holds for every $j$.

Interchanging the indices $1$ and $3$ exchanges $A$ with $B$ and $\alpha$ with $\beta$, and leaves $\Lambda$ and $\tau$ unchanged. It turns \eqref{R1} into
\begin{equation}\label{R2}
[B,[B,A]]=2(\{A,B\}+B^2)+(\beta^2-1)A+\tau B-(a_2+a_3)(a_2+1)\Lambda.
\end{equation}
Relations \eqref{R1} and \eqref{R2} define the Racah algebra generated by $A$, $B$ and $[A,B]$. The element $\Lambda$ is central, being a linear function of $H$ by \eqref{HM}.

I divide \eqref{R1} by $a_3$ and \eqref{R2} by $a_3^2$. In the contraction $B/a_3\to B_\infty$, $\Lambda/a_3\to N$, $\beta/a_3\to1$ and $\tau/a_3\to a_2-a_1-2N$. The matrices have a fixed finite size, so limits of products are products of limits, and I obtain
\begin{equation}\label{hahnalg}
\begin{aligned}
[A_\infty,[A_\infty,B_\infty]]={}&(\alpha^2-1)B_\infty+2(A_\infty B_\infty+B_\infty A_\infty)\\
&+(a_2-a_1-2N)A_\infty-(a_1+a_2)(a_2+1)N,\\
[B_\infty,[B_\infty,A_\infty]]={}&A_\infty+2B_\infty^2+(a_2-a_1-2N)B_\infty-(a_2+1)N.
\end{aligned}
\end{equation}
The square of $A$ has dropped out of the first relation and the anticommutator out of the second. Relations \eqref{hahnalg} define the Hahn algebra, with the central element $N=\tfrac{1}{2}(H_\infty/w-a_1-a_2-2)$.

\section{The overlaps on the sphere}

I define the overlap matrix of the two separated bases by
\begin{equation}
U_{ml}=\frac{\langle f_m,g_l\rangle}{\|f_m\|\,\|g_l\|}.
\end{equation}
Both bases are orthogonal, because $A$ and $B$ are symmetric with simple eigenvalues, so $U$ is an orthogonal matrix. To compute it I use the left eigenvectors as well, the linear forms with $\phi_mA=\lambda_m\phi_m$ and $\psi_lB=\nu_l\psi_l$. I name the components by
\begin{equation}
\phi_m(e_j)=d_{mj},\quad g_l=\sum_{j=0}^{l}c_{lj}e_j,\quad
f_m=\sum_{i=0}^{N-m}h_{mi}e_{m+i},\quad \psi_l(e_{l+i})=\kappa_{li},
\end{equation}
with $\psi_l(e_j)=0$ for $j<l$. Because of \eqref{bi}, each eigenvalue equation is a two-term recurrence:
\begin{equation}
\begin{aligned}
p_jd_{m,j+1}&=(\lambda_m-\lambda_j)d_{mj},\qquad & (\lambda_m-\lambda_{m+i})h_{mi}&=p_{m+i-1}h_{m,i-1},\\
q_{j+1}c_{l,j+1}&=(\nu_l-\nu_j)c_{lj}, & (\nu_l-\nu_{l+i})\kappa_{li}&=q_{l+i}\kappa_{l,i-1}.
\end{aligned}
\end{equation}
The differences factorise as $\lambda_m-\lambda_j=(m-j)(m+j+\alpha)$ and $\nu_l-\nu_j=(j-l)(2N+\beta-l-j)$. I start each recurrence from the value one, which also fixes the signs of the states, and find
\begin{equation}\label{comp}
\begin{aligned}
d_{mj}&=\frac{(-1)^j(-m)_j(m+\alpha)_j}{(-N)_j(-N-a_3)_j},\qquad &
h_{mi}&=\frac{(-1)^i(m-N)_i(m-N-a_3)_i}{i!\,(2m+\alpha+1)_i},\\
c_{lj}&=\frac{(-1)^j(-l)_j(l-2N-\beta)_j}{j!\,(a_1+1)_j}, &
\kappa_{li}&=\frac{(-1)^i(l+1)_i(l+a_1+1)_i}{i!\,(2l+1-2N-\beta)_i}.
\end{aligned}
\end{equation}
The pairing $\mathcal R_m(l)=\phi_m(g_l)=\sum_jd_{mj}c_{lj}$ is therefore
\begin{equation}\label{racah}
\mathcal R_m(l)={}_4F_3\!\left(\begin{matrix}-m,\;m+\alpha,\;-l,\;l-2N-\beta\\ a_1+1,\;-N,\;-N-a_3\end{matrix};1\right).
\end{equation}
Since $(-l)_j(l-2N-\beta)_j=\prod_{k<j}(\nu_k-\nu_l)$, this is a polynomial of degree $m$ in $\nu_l$. It is the Racah polynomial with parameters $(a_1,a_2,\gamma,\delta)$, where $\gamma=-N-1$ and $\delta=-N-\beta$. My convention is that the upper parameters are $-m$, $m+a_1+a_2+1$, $-l$, $l+\gamma+\delta+1$ and the lower ones $a_1+1$, $\gamma+1$, $a_2+\delta+1$.

For the normalisation I note that $\phi_m$ annihilates every $f_{m'}$ with $m'\ne m$, so it is proportional to $\langle f_m,\cdot\rangle$. Likewise $\psi_l$ is proportional to $\langle g_l,\cdot\rangle$. The triangular forms give $\phi_m(f_m)=d_{mm}$ and $\psi_l(g_l)=c_{ll}$, which fix the two constants:
\begin{equation}\label{pair}
\phi_m(g_l)=d_{mm}\frac{\|g_l\|}{\|f_m\|}U_{ml},\qquad
\psi_l(f_m)=c_{ll}\frac{\|f_m\|}{\|g_l\|}U_{ml}.
\end{equation}
The first relation says that $U_{ml}$ is $\mathcal R_m(l)$ times a factor depending on $m$ and a factor depending on $l$. These factors are positive, because $d_{mm}>0$. As $\mathcal R_0(l)=\mathcal R_m(0)=1$, the first row and first column of $U$ are positive, and
\begin{equation}\label{U}
U_{ml}=\sqrt{\frac{W_mV_l}{W_0}}\;\mathcal R_m(l),\qquad W_m=U_{m0}^2,\qquad V_l=U_{0l}^2.
\end{equation}
Multiplying the two relations \eqref{pair} removes the norms, so $W_m=\psi_0(f_m)/d_{mm}$ and $V_l=\psi_l(f_0)/c_{ll}$. From \eqref{comp} and $(z)_{k+i}=(z)_k(z+k)_i$ I get
\begin{equation}
\begin{aligned}
\psi_0(f_m)&=\kappa_{0m}\;{}_3F_2\!\left(\begin{matrix}m-N,\;m-N-a_3,\;m+a_1+1\\ 2m+\alpha+1,\;m+1-2N-\beta\end{matrix};1\right),\\
\psi_l(f_0)&=h_{0l}\;{}_3F_2\!\left(\begin{matrix}l-N,\;l-N-a_3,\;l+a_1+1\\ l+\alpha+1,\;2l+1-2N-\beta\end{matrix};1\right).
\end{aligned}
\end{equation}
Both sums terminate, and in each the lower parameters add up to one more than the upper ones. These are the conditions of the Pfaff--Saalsch\"utz theorem,
\begin{equation}
{}_3F_2\!\left(\begin{matrix}-k,\;z_1,\;z_2\\ z_3,\;1+z_1+z_2-z_3-k\end{matrix};1\right)
=\frac{(z_3-z_1)_k(z_3-z_2)_k}{(z_3)_k(z_3-z_1-z_2)_k}.
\end{equation}
It gives
\begin{equation}
\begin{aligned}
\psi_0(f_m)&=\kappa_{0m}\frac{(N+m+\sigma)_{N-m}(m+a_2+1)_{N-m}}{(2m+\alpha+1)_{N-m}(N+\beta)_{N-m}},\\
\psi_l(f_0)&=h_{0l}\frac{(N+\sigma)_{N-l}(a_2+1)_{N-l}}{(l+\alpha+1)_{N-l}(N-l+\beta)_{N-l}}.
\end{aligned}
\end{equation}
Reversing the products of negative factors in \eqref{comp}, I write the remaining ratios as
\begin{equation}
\begin{aligned}
\frac{\kappa_{0m}}{d_{mm}}&=\binom Nm\frac{(a_1+1)_m(N-m+a_3+1)_m}{(2N+\beta-m)_m(m+\alpha)_m},\\
\frac{h_{0l}}{c_{ll}}&=\binom Nl\frac{(a_1+1)_l(N-l+a_3+1)_l}{(\alpha+1)_l(2N-2l+\beta+1)_l}.
\end{aligned}
\end{equation}
I multiply and collect the factors that contain $a_3$:
\begin{equation}\label{WV}
\begin{aligned}
W_m&=W_m^\infty\,\frac{(N-m+a_3+1)_m(N+m+\sigma)_{N-m}}{(N+\beta)_N},\\
V_l&=V_l^\infty\,\frac{(N-l+a_3+1)_l(N+\sigma)_{N-l}}{(2N-2l+\beta+1)_l(N-l+\beta)_{N-l}}.
\end{aligned}
\end{equation}
The factors independent of $a_3$ are
\begin{equation}\label{WVinf}
\begin{aligned}
W_m^\infty&=\binom Nm\frac{(a_1+1)_m(m+a_2+1)_{N-m}}{(m+\alpha)_m(2m+\alpha+1)_{N-m}},\\
V_l^\infty&=\binom Nl\frac{(a_1+1)_l(a_2+1)_{N-l}}{(\alpha+1)_N}.
\end{aligned}
\end{equation}
Equations \eqref{racah}, \eqref{U}, \eqref{WV} and \eqref{WVinf} give the overlaps for all $a_i>0$ and every $N$.

\section{The Hahn limit and its rate}

In the $j$th term of \eqref{racah}, the parameter $a_3$ enters through the ratio
\begin{equation}\label{ratio}
\frac{(l-2N-\beta)_j}{(-N-a_3)_j}=\prod_{k=0}^{j-1}\Big(1+\frac{N+a_2+1-l}{N+a_3-k}\Big),
\end{equation}
which tends to one. Each fraction in \eqref{WV} has $N$ factors above and $N$ below, all of the form $a_3$ plus a constant, so it tends to one too. The sum is finite, and I can take the limit term by term:
\begin{equation}\label{Uinf}
\begin{aligned}
U_{ml}^\infty&=\sqrt{\frac{W_m^\infty V_l^\infty}{W_0^\infty}}\;Q_m(l),\\
Q_m(l)&={}_3F_2\!\left(\begin{matrix}-m,\;m+a_1+a_2+1,\;-l\\ a_1+1,\;-N\end{matrix};1\right).
\end{aligned}
\end{equation}

This limit is the planar polar-to-Cartesian overlap matrix, for the following reason. The derivation of \eqref{U} used the symmetry of two operators and their bidiagonal matrices, and the planar pair has both properties. Its result is unchanged by a positive rescaling of the basis vectors or of $B$. The recurrences divide by off-diagonal entries and by differences of eigenvalues, and these stay nonzero in \eqref{bilim}. The overlaps are therefore continuous functions of the matrix entries at that limit.

As a polynomial of degree $m$ in $l$, the sum $Q_m(l)$ is the Hahn polynomial with parameters $(a_1,a_2,N)$. Because $(-m)_j(m+\alpha)_j=\prod_{k<j}(\lambda_k-\lambda_m)$, the same sum is a polynomial of degree $l$ in $\lambda_m$, the dual Hahn polynomial with those parameters. Orthonormality of the rows and of the columns of $U^\infty$ gives their orthogonality relations:
\begin{equation}
\begin{aligned}
\sum_{l=0}^NV_l^\infty Q_m(l)Q_{m'}(l)&=\frac{W_0^\infty}{W_m^\infty}\,\delta_{mm'},\\
\sum_{m=0}^NW_m^\infty Q_m(l)Q_m(l')&=\frac{W_0^\infty}{V_l^\infty}\,\delta_{ll'}.
\end{aligned}
\end{equation}
A polar state thus expands in Cartesian states with a Hahn polynomial as coefficient, and a Cartesian state expands in polar states with a dual Hahn polynomial.

For the rate I expand each rising factorial of \eqref{WV} by
\begin{equation}
(a_3+z)_k=a_3^k\Big[1+\frac{kz+k(k-1)/2}{a_3}+O(a_3^{-2})\Big].
\end{equation}
Adding the contributions of the numerators and subtracting those of the denominators, I find
\begin{equation}
\begin{aligned}
\frac{W_m}{W_m^\infty}&=1+\frac{N(a_1+1)-\lambda_m}{a_3}+O(a_3^{-2}),\\
\frac{V_l}{V_l^\infty}&=1+\frac{N(a_1+1)-l(\alpha+1)}{a_3}+O(a_3^{-2}).
\end{aligned}
\end{equation}
The ratio \eqref{ratio} is $1+j(N+a_2+1-l)/a_3+O(a_3^{-2})$. With $T_j$ the $j$th term of $Q_m(l)$, equation \eqref{U} then gives $U=U^\infty+U^{(1)}/a_3+O(a_3^{-2})$ at fixed $N$, $a_1$ and $a_2$, where
\begin{equation}\label{U1}
\begin{aligned}
U_{ml}^{(1)}=\sqrt{\frac{W_m^\infty V_l^\infty}{W_0^\infty}}\;\sum_jT_j\Big[&\frac{N(a_1+1)-\lambda_m-l(\alpha+1)}{2}\\
&+j(N+a_2+1-l)\Big].
\end{aligned}
\end{equation}
The corrections to the overlaps and to the energy are governed by the same parameter $1/a_3=1/(wR^2)$, since \eqref{E} reads $E/w=n+n^2/(2a_3)$.

\section{Numerical illustration}

I take the level $N=2$ of a model with the assumed parameters $a_1=1$ and $a_2=2$, so that $n=9$. I let $a_3$ run through 5, 50 and 500 at fixed $w$. The table lists the overlaps from \eqref{U}, their limit from \eqref{Uinf} and, in the last column, the coefficient of $1/a_3$ from \eqref{U1}. Its last row gives the same quantities for $E/w$.

\begin{center}
\begin{tabular}{c|rrrr|r}
 & $a_3=5$ & $a_3=50$ & $a_3=500$ & plane & coefficient\\
\hline
$U_{00}$ & $0.7532$ & $0.6552$ & $0.6350$ & $0.6325$ & $1.265$\\
$U_{01}$ & $0.5826$ & $0.6261$ & $0.6318$ & $0.6325$ & $-0.316$\\
$U_{02}$ & $0.3055$ & $0.4226$ & $0.4446$ & $0.4472$ & $-1.342$\\
$U_{10}$ & $0.6150$ & $0.6691$ & $0.6754$ & $0.6761$ & $-0.338$\\
$U_{11}$ & $-0.4587$ & $-0.2213$ & $-0.1747$ & $-0.1690$ & $-2.874$\\
$U_{12}$ & $-0.6414$ & $-0.7095$ & $-0.7164$ & $-0.7171$ & $0.359$\\
$U_{20}$ & $0.2335$ & $0.3507$ & $0.3750$ & $0.3780$ & $-1.512$\\
$U_{21}$ & $-0.6710$ & $-0.7476$ & $-0.7552$ & $-0.7559$ & $0.378$\\
$U_{22}$ & $0.7037$ & $0.5639$ & $0.5377$ & $0.5345$ & $1.604$\\
\hline
$E/w$ & $17.100$ & $9.810$ & $9.081$ & $9.000$ & $40.5$
\end{tabular}
\end{center}

I measure the distance from the planar matrix by $\Delta=\big[\sum_{m,l}(U_{ml}-U_{ml}^\infty)^2\big]^{1/2}$. For the three values of $a_3$ it falls through 0.4327, 0.0754 and 0.00817. By \eqref{U1}, the product $a_3\Delta$ tends to $\big[\sum_{m,l}(U_{ml}^{(1)})^2\big]^{1/2}=4.123$. Its three values are 2.163, 3.770 and 4.085.